# Fermi Level That Minimizes the Active Fraction of Hydrogen-Passivated Dangling Bonds

## Definitions and conventions

A silicon atom at the Si/SiO2 interface with one missing bond carries a dangling orbital. The orbital holds no electron, one or two, and the site is then D⁺, D⁰ or D⁻. A hydrogen atom can attach and form Si–H. A site is called active when no hydrogen is attached, whatever its charge, and \(\theta\) is the equilibrium probability that a site is active.

The sites are independent and share one temperature \(T\). Energies are in eV. The Fermi level \(F\) and the electron levels are measured from the valence edge at the interface. Let \(E_+,E_0,E_-\) be the lowest energies of the bare site with zero, one and two electrons. The two charge-transition levels are the energies for adding the first and the second electron:

\[
\varepsilon_+=E_0-E_+,\qquad \varepsilon_-=E_--E_0,\qquad U=\varepsilon_--\varepsilon_+ .
\]

The internal partition functions \(z_+,z_0,z_-\) count spin states and any low excitations. With spin alone, \(z_0=2\) and \(z_+=z_-=1\).

Two conditions belong to the statement. First, the reservoir fixes the chemical potential \(\mu_H\) of neutral hydrogen, as H2 gas does. Second, Si–H is neutral for every \(F\) in the gap. Then \(\theta\) has a single minimum as a function of \(F\), at

\[
F^*=\frac{\varepsilon_++\varepsilon_-}{2}+\frac{kT}{2}\ln\frac{z_+}{z_-}. \tag{1}
\]

For \(z_+=z_-\) this is the midpoint of the two levels. If \(F^*\) falls outside the gap, the smallest value attainable inside the gap is at the nearer band edge.

## First derivation: summing the states

A bare site with \(N\) electrons has statistical weight \(\exp[-(E_N-NF)/kT]\) per microstate, because each electron comes from a reservoir at \(F\). Dividing by the weight of one D⁰ microstate, \(\exp[-(E_0-F)/kT]\), gives for the three charge states

\[
w_+=z_+e^{(\varepsilon_+-F)/kT},\qquad w_0=z_0,\qquad
w_-=z_-e^{(F-\varepsilon_-)/kT}. \tag{2}
\]

The signs follow from the electron count: D⁺ has one electron fewer than D⁰, so raising \(F\) suppresses it, and D⁻ has one more.

Si–H holds two electrons and a proton. Let its energy be \(E_H\), its internal partition function \(z_H\), and the proton chemical potential \(\mu_p\). Relative to one D⁰ microstate its weight is

\[
K=z_H\exp\!\left[\frac{-(E_H-2F-\mu_p)+(E_0-F)}{kT}\right]
 =z_H\exp\!\left[\frac{E_0-E_H+F+\mu_p}{kT}\right].
\]

A neutral hydrogen atom is a proton plus an electron, so \(\mu_H=\mu_p+F\) and

\[
K=z_H\exp\!\left[\frac{E_0+\mu_H-E_H}{kT}\right]\equiv e^{G/kT}. \tag{3}
\]

At fixed \(\mu_H\), \(K\) does not depend on \(F\). The quantity \(G\) is the free-energy gain of passivation, counted from one D⁰ microstate.

With \(Z_D=w_++w_0+w_-\), the active fraction is

\[
\theta=\frac{Z_D}{Z_D+K},\qquad
\frac{d\theta}{dZ_D}=\frac{K}{(Z_D+K)^2}>0 . \tag{4}
\]

Minimizing \(\theta\) is therefore the same as minimizing \(Z_D\). The product of the charged weights is independent of \(F\):

\[
w_+w_-=z_+z_-e^{(\varepsilon_+-\varepsilon_-)/kT}=z_+z_-e^{-U/kT}.
\]

Their ratio is

\[
\frac{w_-}{w_+}=\frac{z_-}{z_+}\,e^{(2F-\varepsilon_+-\varepsilon_-)/kT}=e^{2(F-F^*)/kT},
\]

where \(F^*\) is the quantity in (1). Taking the square roots of product and ratio, \(w_\pm=\sqrt{z_+z_-}\,e^{-U/2kT}e^{\mp(F-F^*)/kT}\), and the sum becomes

\[
Z_D=z_0+2\sqrt{z_+z_-}\;e^{-U/2kT}\cosh\frac{F-F^*}{kT}. \tag{5}
\]

The hyperbolic cosine has one minimum, at zero argument, and is even. This proves (1) and shows that \(\theta\) depends on \(F\) through \(|F-F^*|\). The sign of \(U\) was not used.

### Shape of the minimum

For \(U\gg kT\), the charged terms are exponentially small at \(F^*\), and \(Z_D\approx z_0\) wherever \(F\) lies several \(kT\) inside both levels. The minimum is then a shallow point on a plateau. To measure its width, write \(Z_{\min}=Z_D(F^*)\) and ask where the odds \(\theta/(1-\theta)=Z_D/K\) exceed their minimum by a fraction \(r\). From (5),

\[
z_0+(Z_{\min}-z_0)\cosh\frac{\Delta F}{kT}=(1+r)Z_{\min}.
\]

Subtracting \(z_0\) and dividing by \(Z_{\min}-z_0\) gives

\[
\cosh\frac{\Delta F}{kT}=1+\frac{r\,Z_{\min}}{Z_{\min}-z_0}. \tag{6}
\]

For \(U<0\) and \(|U|\gg kT\), the neutral term is negligible instead. Then \(\ln Z_D\) is a constant plus \(\ln\cosh[(F-F^*)/kT]\), which grows as \(|F-F^*|/kT\) beyond a few \(kT\). The minimum is now sharp, with a width set by \(kT\).

A two-orbital electron model illustrates both signs. Bonding adds to the dangling orbital a hydrogen orbital at −4 eV with repulsion 9 eV, coupled by a hopping energy of 3 eV. Diagonalizing it with and without the proton, at 900 K, and searching for the minimum numerically gives 0.4750 eV for levels 0.25 and 0.70 eV. For the reversed order, \(\varepsilon_+=0.55\) and \(\varepsilon_-=0.35\) eV, it gives 0.4500 eV. Both are the midpoints. In both cases the charge levels of the bonded form lie about 2 eV outside the gap, so Si–H stays neutral. The second case has \(|U|\) of only \(2.6\,kT\), and D⁰ still makes up 22% of the active sites at the minimum, so it is not yet in the sharp limit.

### Active does not mean paramagnetic

The fraction of all sites that are neutral and active, hence carry an unpaired spin, is

\[
\theta_0=\frac{z_0}{Z_D+K}=\frac{z_0}{K}(1-\theta).
\]

It is largest where \(\theta\) is smallest. The statement would be reversed if "active" were read as "paramagnetic".

## Second derivation: counting exchanged electrons

Let \(X\) stand for either form of the site, bare or bonded, and let microstate \(i\) have charge \(q_i\) in units of \(e\). Giving up \(q_i\) electrons to the reservoir costs \(q_iF\), so at fixed \(\mu_H\)

\[
Z_X=\sum_i e^{-(A_i+q_iF)/kT},
\]

with \(A_i\) independent of \(F\). Differentiation brings down the charge:

\[
\frac{d\ln Z_X}{dF}=-\frac{1}{kT}\,\frac{\sum_i q_ie^{-(A_i+q_iF)/kT}}{Z_X}
=-\frac{\bar q_X}{kT}. \tag{7}
\]

The odds of being active are \(Z_D/Z_H\), where \(Z_H\) is the sum for the bonded form. Subtracting (7) for the two forms gives

\[
\frac{d}{dF}\ln\frac{\theta}{1-\theta}=\frac{\bar q_H-\bar q_D}{kT}. \tag{8}
\]

The numerator counts electrons. Passivating D⁺ with a neutral atom takes one electron from the reservoir, and passivating D⁻ returns one. When active sites are positive on average, a higher Fermi level helps passivation; when they are negative on average, it hinders it.

With \(\bar q_H=0\), the extremum is where \(\bar q_D=0\). To see that there is one such point and that it is a minimum, differentiate the mean charge. Each weight obeys \(dw_i/dF=-q_iw_i/kT\), so the quotient rule gives

\[
\frac{d\bar q_D}{dF}=-\frac{\overline{q^2}-\bar q_D^{\,2}}{kT}<0, \tag{9}
\]

since the variance is positive when several charges occur. The mean charge falls steadily from \(+1\) at very low \(F\) to \(-1\) at very high \(F\) and crosses zero once. By (8) the odds fall before the crossing and rise after it.

To locate the crossing, define two levels by equal populations: \(L_+\) is the Fermi level where D⁺ and D⁰ are equally probable, and \(L_-\) the one where D⁰ and D⁻ are. Each ratio changes by the factor \(e^{\mp F/kT}\), so

\[
\frac{p_+}{p_0}=e^{(L_+-F)/kT},\qquad \frac{p_-}{p_0}=e^{(F-L_-)/kT}.
\]

Zero mean charge means \(p_+=p_-\), hence \(L_+-F=F-L_-\) and

\[
F^*=\frac{L_++L_-}{2}. \tag{10}
\]

In this form there is no correction from unequal partition functions. It agrees with (1): setting \(w_+=z_0\) and \(w_-=z_0\) in (2) gives

\[
L_+=\varepsilon_++kT\ln\frac{z_+}{z_0},\qquad
L_-=\varepsilon_-+kT\ln\frac{z_0}{z_-},
\]

and \(z_0\) cancels in the average.

### A reservoir of protons

Suppose that \(\mu_p\) is held fixed instead. Then \(\mu_H=\mu_p+F\) rises with \(F\), and \(\ln K\) gains the slope \(1/kT\). Equation (8) with neutral Si–H becomes

\[
\frac{d}{dF}\ln\frac{\theta}{1-\theta}=-\frac{1+\bar q_D}{kT}<0, \tag{11}
\]

because \(\bar q_D>-1\). The interior minimum disappears, and \(\theta\) falls all the way across the gap. The kind of hydrogen that is held fixed is thus part of the statement.

## Worked example

Consider dangling bonds annealed in 760 Torr of H2 at 900 K, where \(kT=0.07756\) eV. The material inputs are rough typical values: gap 0.92 eV at this temperature, \(\varepsilon_+=0.25\) eV, \(\varepsilon_-=0.70\) eV, Si–H binding 3.1 eV and H2 binding 4.5 eV, both relative to free atoms.

For an ideal gas of \(N\) molecules in volume \(V\), the partition function \(q^N/N!\) gives \(\mu=-kT\ln(q/N)\). With \(q=Vq_{rot}q_{vib}/\lambda^3\), \(V/N=kT/p\) and two atoms per molecule,

\[
\mu_H=-\frac{kT}{2}\ln\frac{kT\,q_{rot}q_{vib}}{p\lambda^3},
\]

measured from half the molecular ground energy. Here \(\lambda=h/\sqrt{2\pi m_{H_2}kT}=0.04099\) nm. For a rigid rotor of bond length 0.074 nm the rotational factor is \(q_{rot}=5.290\), with nuclear spin removed because it cancels against that of Si–H. The vibration quantum of 0.54 eV is so far above \(kT\) that \(q_{vib}\) is close to 1. The result is \(\mu_H=-0.6227\) eV. Spectroscopic constants of H2, with bond stretching included, give \(q_{rot}=5.54\) and \(\mu_H=-0.6245\) eV, which lowers \(K\) below by about 2% and raises \(\theta_{\min}\) from 0.043 to 0.044.

The three Si–H vibrations contribute a factor 2.515; the other vibrations are taken as unchanged by passivation. Therefore

\[
G=3.1-\frac{4.5}{2}-0.6227+0.07756\ln 2.515=0.299\ \text{eV},\qquad K=47.1 .
\]

At \(F^*=(0.25+0.70)/2=0.475\) eV,

\[
Z_{\min}=2+2e^{-0.45/(2\times0.07756)}=2.110,\qquad
\theta_{\min}=\frac{2.110}{2.110+47.11}=0.043 .
\]

For fully ionized dopants of net donor density \(N\), neutrality reads \(n_ie^{x}-n_ie^{-x}=N\) with \(x=(F-F_i)/kT\). Hence \(F=F_i+kT\,\mathrm{arsinh}(N/2n_i)\). Rough band masses give \(n_i=3.4\times10^{17}\) cm⁻³ and \(F_i=0.448\) eV. With temperature and \(\mu_H\) held fixed:

| Case | \(F\) (eV) | \(\theta\) | \(\bar q_D\) |
|---|---|---|---|
| intrinsic | 0.448 | 0.043 | +0.02 |
| n-type, 10¹⁹ cm⁻³ | 0.710 | 0.062 | −0.36 |
| p-type, 10¹⁹ cm⁻³ | 0.187 | 0.083 | +0.53 |
| valence edge | 0 | 0.37 | +0.93 |
| conduction edge | 0.920 | 0.29 | −0.90 |

The p-type value exceeds the n-type one because its Fermi level is 0.288 eV from \(F^*\), against 0.235 eV. Equation (6) with \(r=0.1\) gives \(\Delta F=0.13\) eV, so the intrinsic case cannot usefully be distinguished from the optimum.

If the proton potential is fixed instead, and matched at the midpoint, the fractions at the p-type, midpoint and n-type Fermi levels are 0.79, 0.043 and 0.003. This is the monotonic fall of (11).

### Time to reach equilibrium

Let Si–H release hydrogen into D⁰ at rate \(k_r\), let D⁰ capture it at rate \(c\), and let charge exchange be fast, so that a fixed share \(p_0\) of the active sites is neutral. Then

\[
\dot\theta=k_r(1-\theta)-cp_0\theta .
\]

At equilibrium \(cp_0=k_r(1-\theta_{eq})/\theta_{eq}\). The relaxation rate is therefore \(k_r+cp_0=k_r/\theta_{eq}\). With a rough attempt rate of \(10^{13}\) s⁻¹ and a barrier equal to the binding energy, \(k_r=4.4\times10^{-5}\) s⁻¹, and the relaxation time at the minimum is

\[
\frac{0.0429}{4.37\times10^{-5}\ \text{s}^{-1}}\approx 980\ \text{s}\approx16\ \text{min}.
\]

At the p-type Fermi level of the table, where \(\theta_{eq}=0.083\), the same formula gives about 32 min. An anneal of several hours can thus approach equilibrium in this model, in the doped cases as well. Other release channels in balance with the same reservoir add to \(k_r\) and shorten the time.

### What the model leaves out

The binding energy dominates the uncertainty of the magnitude. Changing it by +0.1 or −0.1 eV for all sites changes \(\theta_{\min}\) to 0.012 or 0.14. The input is not known that closely: 2.8 eV would give 0.68 and 3.55 eV would give \(1.4\times10^{-4}\). A Gaussian spread of 0.10 eV among sites raises the mean fraction from 0.043 to 0.077. Neither moves the minimum, since every site has the same \(F^*\).

Spread in the levels can move it. When \(\theta\ll1\), \(\theta\approx Z_D/K\), and averaging \(e^{\pm\delta/kT}\) over a Gaussian of width \(\sigma\) gives \(e^{\sigma^2/2(kT)^2}\). These factors multiply \(z_+\) and \(z_-\) in (1), so independent spreads \(\sigma_\pm\) shift the minimum by

\[
\delta F^*=\frac{kT}{2}\,\frac{\sigma_+^2-\sigma_-^2}{2(kT)^2}
=\frac{\sigma_+^2-\sigma_-^2}{4kT}.
\]

For spreads of 0.10 and 0.06 eV this is 0.021 eV; averaging the full \(\theta\) gives 0.020 eV. A ratio \(z_+/z_-=3\) would shift the minimum by 0.043 eV. The example places the midpoint of the levels close to midgap. If the levels were centred in the room-temperature gap of about 1.12 eV and kept their distance from one band edge as the gap narrowed to 0.92 eV, their midpoint would lie away from midgap by half the narrowing, about 0.10 eV. Operating that far from the true minimum raises \(\theta\) to 0.045. Each displacement alone is smaller than the 0.13 eV half-width; added in the same direction they reach 0.16 eV, where \(\theta=0.050\). The doped cases, which lie off the plateau, are far more sensitive. With \(U\) unchanged and the midpoint at 0.56 eV the n-type and p-type fractions are 0.048 and 0.157; with the midpoint at 0.36 eV they are 0.129 and 0.051, and the order in the table is reversed.

For the doped cases, carrier degeneracy changes \(F\) by at most 0.0025 eV. Two omitted effects are larger. Partial ionization of isolated dopant levels 0.045 eV from the band edges, with degeneracies 2 and 4, would move \(F\) toward midgap by 0.013 eV (n) and 0.027 eV (p) and give \(\theta=0.059\) and 0.071. A doping-induced gap narrowing of 0.06 eV, shared equally by the two edges with the defect levels held fixed, would give 0.056 and 0.071. The charge of the active bonds, for a rough site density of \(5\times10^{12}\) cm⁻², bends the bands by at most 0.008 eV, which lowers the p-type fraction from 0.083 to 0.079. Oxide charge and gate bias are not included; they change \(F\) at the interface, which is the variable of the theory.

### Beside a real interface

The calculated minimum corresponds to \(0.043\times5\times10^{12}\approx2\times10^{11}\) active bonds per cm². This figure follows the assumed binding energy and is not a prediction: between 2.8 and 3.55 eV it runs from \(3\times10^{12}\) to \(7\times10^{8}\) cm⁻². Hydrogen anneals of finished devices are commonly done near 700 K, well below the 900 K used here, and \(10^{19}\) cm⁻³ is heavy doping for a transistor channel. The higher temperature was chosen so that the single channel considered above, release and capture of free atoms, equilibrates within the anneal. That channel slows exponentially on cooling, to about 40 days at 700 K with the same inputs. The estimate omits the direct reaction of a dangling bond with H2, which has a much lower barrier and passivates real interfaces quickly near 700 K. Whether the result there is the equilibrium fraction or depends on the history of the anneal is not decided by this model. Real interfaces also break the assumption of one binding energy, which in this example nearly doubles the mean fraction. The values above refer to 900 K; slow cooling would change them. Placing \(F\) near \(F^*\) reduces the active fraction if the anneal equilibrates with neutral hydrogen at fixed \(\mu_H\), and with the levels of this example the benefit over 10¹⁹ cm⁻³ doping is a factor of 1.5 to 1.9. The factor depends strongly on where the levels lie: with the midpoint at 0.56 or 0.36 eV it ranges from 1.1 to 3.7, and the level spreads above raise the p-type value to 2.6.

## What each derivation assumes

Both derivations assume equilibrium, independent sites and a fixed potential of neutral hydrogen. They differ in what they need to know about the site.

The first needs the full list of states: three charges for the bare site and one for Si–H. In return it gives the whole curve, including its symmetry, its width and the value of \(\theta\). A doubly charged state would add a term to (5), and the symmetry about \(F^*\) would in general be lost.

The second needs no list to reach (8). With neutral Si–H and further charge states of the bare site, the minimum is still where the mean charge of the active bonds vanishes, and (9) still makes it unique. The midpoint rule enters at the last step, where zero mean charge is replaced by \(p_+=p_-\), and that step requires charges of \(+1\), 0 and \(-1\). If Si–H itself can charge, an extremum requires \(\bar q_D=\bar q_H\), and (9) alone no longer guarantees that there is just one. What the second route does not supply is the size of \(\theta\), which requires \(K\) and the weights of the first.

The numerical output below lists the inputs and results with further digits.

## Table of computed values

```
Temperature: 900 K
Thermal energy kT: 0.07756 eV
H2 pressure: 760 Torr
Gap at anneal (rough): 0.92 eV
Level +/0 (rough): 0.25 eV
Level 0/- (rough): 0.70 eV
Si-H binding (rough): 3.1 eV
H2 binding (rough): 4.5 eV
H2 bond length (rough): 0.074 nm
H2 vibration quantum (rough): 0.54 eV
Si-H stretch quantum (rough): 0.25 eV
Si-H bend quantum, two modes (rough): 0.08 eV
H2 thermal wavelength: 0.04099 nm
H2 rotational factor: 5.290
mu_H from half H2 ground energy: -0.6227 eV
Si-H vibrational factor: 2.515
Free-energy gain G: 0.2988 eV
Si-H weight K: 47.11
Midpoint of levels: 0.4750 eV
Minimum found in Fock model: 0.4750 eV
Minimum, levels 0.55 and 0.35 eV: 0.4500 eV
Equal-population level +/0: 0.1962 eV
Equal-population level 0/-: 0.7538 eV
Z_D at minimum: 2.1099
Active fraction at minimum: 0.04287
Half-width for 10% higher odds: 0.1345 eV
Electron, hole mass (rough): 1.1 and 0.9 m_e
Intrinsic carrier density: 3.436e+17 cm^-3
Doping, n or p: 1.0e+19 cm^-3
intrinsic: F = 0.4483 eV, active fraction = 0.04300, mean charge = +0.0182 e
n-type: F = 0.7098 eV, active fraction = 0.06245, mean charge = -0.3609 e
p-type: F = 0.1868 eV, active fraction = 0.08293, mean charge = +0.5299 e
valence edge: F = 0.0000 eV, active fraction = 0.36533, mean charge = +0.9262 e
conduction edge: F = 0.9200 eV, active fraction = 0.28805, mean charge = -0.8950 e
Fixed proton potential, p-type, fraction: 0.78796
Fixed proton potential, midpoint, fraction: 0.04287
Fixed proton potential, n-type, fraction: 0.00321
Minimum fraction, binding +0.1 eV: 0.01219
Minimum fraction, binding -0.1 eV: 0.13987
Minimum fraction, binding spread 0.10 eV: 0.07727
Possible midpoint drift with gap: 0.10 eV
Largest fraction at that offset: 0.04490
Shift for z_plus/z_minus = 3: 0.0426 eV
Shift, level spreads 0.10/0.06 eV: 0.0201 eV
Same shift, dilute formula: 0.0206 eV
Largest carrier-degeneracy shift of F: 0.00246 eV
Site density (rough): 5.0e+12 cm^-2
Largest band bending, doped cases: 0.00774 eV
Attempt rate (rough): 1.0e+13 s^-1
Si-H release rate: 4.373e-05 s^-1
Relaxation time at minimum: 16.3 min
```
